# How often a vacancy exchanges with a tracer in one encounter: test program

```python
"""
Result under test: a vacancy that has exchanged at least once with a tracer
exchanges G(0) times on average in the whole encounter (first one included).
G(0) = Brillouin-zone average of 1/(1 - lambda(k)), where lambda is the mean of
exp(i k.s) over the z nearest-neighbour vectors s of an sc, bcc or fcc lattice.
R = 1 - 1/G(0) is the probability of a further exchange after any exchange.
gamma = tracer exchange rate / host exchange rate (1 for self-diffusion).
Site coordinates: units of a for sc, units of a/2 for bcc and fcc.
"""
import itertools
import numpy as np
from scipy import constants, sparse
from scipy.special import gamma as gamma_function

cube = np.array(list(itertools.product((-1, 0, 1), repeat=3)))
length2 = (cube**2).sum(axis=1)
steps = {"sc": cube[length2 == 1], "bcc": cube[length2 == 3],
         "fcc": cube[length2 == 2]}
site_volume = {"sc": 1.0, "bcc": 4.0, "fcc": 2.0}


def green_origin(lattice):
    """G(0): one angle done analytically, two by Gauss quadrature on triangles."""
    nodes, weights = np.polynomial.legendre.leggauss(80)
    u = (nodes[:, None] + 1) * np.pi / 4
    v = (nodes[None, :] + 1) / 2
    w = weights[:, None] * np.pi / 4 * weights[None, :] / 2
    total = 0.0
    for sign_x, sign_y in itertools.product((1, -1), repeat=2):
        cx, cy = sign_x * np.cos(u), sign_y * np.cos(u * v)
        if lattice == "sc":
            A, B = 1 - (cx + cy) / 3, 1 / 3
        elif lattice == "bcc":
            A, B = 1.0, cx * cy
        else:
            A, B = 1 - cx * cy / 3, (cx + cy) / 3
        total += 2 * np.sum(w * u / np.sqrt((A - B) * (A + B)))
    return total / np.pi**2


def tail_amplitude(lattice):
    """A in the late-time return probability A n^(-3/2) (mean over parity)."""
    variance = np.mean(steps[lattice][:, 0]**2)
    return site_volume[lattice] / (2 * np.pi * variance)**1.5


def visits_by_propagation(lattice, half=20):
    """Sum of return probabilities p_0 ... p_(2 half) from explicit spreading."""
    p = np.zeros((48, 48, 48))
    p[0, 0, 0] = 1.0
    total = 1.0
    for _ in range(half):
        new = sum(np.roll(p, tuple(s), axis=(0, 1, 2)) for s in steps[lattice])
        new = new / len(steps[lattice])
        total += np.sum(p * new) + np.sum(new * new)
        p = new
    return total


def simulate(lattice, walkers, jumps, rng):
    """Move vacancy and tracer explicitly; return counts and squared shifts."""
    M = 2048
    code = steps[lattice] @ np.array([1, M, M * M])
    z = len(code)
    vacancy = np.zeros(walkers, dtype=np.int64)      # just after first exchange
    tracer = code[rng.integers(0, z, walkers)].astype(np.int64)
    count = np.ones(walkers, dtype=np.int64)
    for _ in range(jumps):
        target = vacancy + code[rng.integers(0, z, walkers)]
        hit = np.flatnonzero(target == tracer)
        tracer[hit] = vacancy[hit]
        count[hit] += 1
        vacancy = target
    shifted = tracer + (M // 2) * (1 + M + M * M)
    x = shifted % M - M // 2
    y = (shifted // M) % M - M // 2
    zc = shifted // (M * M) - M // 2
    return count, x**2 + y**2 + zc**2


def conjugate_gradient(matrix, b):
    x = np.zeros_like(b)
    r = b.copy()
    d = r.copy()
    rr = r @ r
    for _ in range(5000):
        if np.sqrt(rr) < 1e-12:
            return x
        Ad = matrix @ d
        alpha = rr / (d @ Ad)
        x += alpha * d
        r -= alpha * Ad
        rr_new = r @ r
        d = r + (rr_new / rr) * d
        rr = rr_new
    raise RuntimeError("conjugate gradient did not converge")


def fcc_sphere(radius, gamma):
    """Further exchanges from each neighbour site; vacancy lost outside radius.
    The unknown is a function of r = vacancy - tracer; an exchange maps r to -r."""
    axis = np.arange(-radius, radius + 1)
    pts = np.array(np.meshgrid(axis, axis, axis, indexing="ij")).reshape(3, -1).T
    r2 = (pts**2).sum(axis=1)
    pts = pts[(pts.sum(axis=1) % 2 == 0) & (r2 <= radius**2) & (r2 > 0)]
    n = len(pts)
    offset = radius + 2
    index = -np.ones((2 * offset + 1,) * 3, dtype=int)
    index[tuple((pts + offset).T)] = np.arange(n)
    diagonal, source = np.zeros(n), np.zeros(n)
    rows, cols, vals = [], [], []
    for s in steps["fcc"]:
        target = pts + s
        exchange = np.all(target == 0, axis=1)
        target[exchange] = -pts[exchange]
        rate = np.where(exchange, gamma, 1.0)
        diagonal += rate
        source += np.where(exchange, gamma, 0.0)
        j = index[tuple((target + offset).T)]
        inside = np.flatnonzero(j >= 0)
        rows.append(inside)
        cols.append(j[inside])
        vals.append(rate[inside])
    hop = sparse.coo_matrix((np.concatenate(vals),
                             (np.concatenate(rows), np.concatenate(cols))),
                            shape=(n, n))
    matrix = (sparse.diags(diagonal) - hop).tocsr()
    return conjugate_gradient(matrix, source)[source > 0]


# ---------- lattice Green function: integral, known values, explicit walk ----
G = {name: green_origin(name) for name in steps}
g = gamma_function
known = {
    "sc": np.sqrt(6) / (32 * np.pi**3) * g(1/24) * g(5/24) * g(7/24) * g(11/24),
    "bcc": g(1/4)**4 / (4 * np.pi**3),
    "fcc": 9 * g(1/3)**6 / (2**(14/3) * np.pi**4)}
print("LATTICE GREEN FUNCTION (dimensionless)")
for name in steps:
    assert abs(G[name] - known[name]) < 1e-8
    partial = visits_by_propagation(name)
    walk_sum = partial + 2 * tail_amplitude(name) / np.sqrt(40.5)
    # tolerance: next term of the late-time expansion and parity of the cut
    assert abs(walk_sum - G[name]) < 2e-3
    print(f"{name}: z = {len(steps[name])}, G(0) = {G[name]:.6f}, "
          f"R = {1 - 1/G[name]:.6f}")
    print(f"  visits in 40 jumps {partial:.4f}, with tail {walk_sum:.4f}")

# ---------- explicit vacancy-tracer simulation -------------------------------
walkers, jumps = 250000, 300
rng = np.random.default_rng(12345)
print(f"SIMULATION: {walkers} encounters, {jumps} vacancy jumps each")
for name in steps:
    count, shift2 = simulate(name, walkers, jumps, rng)
    R = 1 - 1 / G[name]
    missing = 2 * tail_amplitude(name) / np.sqrt(jumps)
    mean, error = count.mean(), count.std() / np.sqrt(walkers)
    assert abs(mean + missing - G[name]) < 4 * error + 5e-4
    late = missing / G[name]**2          # first returns later than the cut
    again1 = np.mean(count >= 2)
    again2 = np.sum(count >= 3) / np.sum(count >= 2)
    for value, sample in ((again1, walkers), (again2, np.sum(count >= 2))):
        # 0.002 allows for second-order effects of the finite cut
        assert abs(value + late - R) < 4 * np.sqrt(R*(1-R)/sample) + 0.002
    print(f"{name}: mean {mean:.4f} +- {error:.4f}, late part {missing:.4f}, "
          f"sum {mean + missing:.4f}")
    print(f"  further exchange after 1st {again1 + late:.4f}, "
          f"after 2nd {again2 + late:.4f} (late part added)")
    if name == "fcc":
        f = shift2.mean() / (2 * mean)
        f_error = np.std(shift2 - 2 * f * count) / (2 * mean * np.sqrt(walkers))
        assert f - 1 / G[name] > 5 * f_error
        print(f"  fcc <shift^2>/(N d^2) = {f:.3f} +- {f_error:.3f}, "
              f"but 1/G(0) = {1/G[name]:.3f}")

# ---------- finite fcc sphere: neighbours, tracer rate, sinks ----------------
print("FCC SPHERE WITH ABSORBING OUTSIDE (linear equations)")
loss = {}
for radius in (12, 24):
    further = fcc_sphere(radius, 1.0)
    assert len(further) == 12 and np.ptp(further) < 1e-8
    loss[radius] = G["fcc"] - 1 - further.mean()
    predicted = 3 / (4 * np.pi * radius / 2)
    # tolerance: the vacancy is lost a fraction of a jump beyond the radius
    assert abs(loss[radius] / predicted - 1) < 1.5 / radius
    print(f"L = {radius/2:.0f} a: N = {1 + further.mean():.5f}, "
          f"loss {loss[radius]:.5f}, 3a/(4 pi L) = {predicted:.5f}")
assert 1.85 < loss[12] / loss[24] < 2.1
base = fcc_sphere(12, 1.0).mean()
for rate_ratio in (0.5, 2.0):
    computed = 1 + fcc_sphere(12, rate_ratio).mean()
    law = 1 + rate_ratio * base
    assert abs(computed - law) < 1e-8
    print(f"gamma = {rate_ratio}: N = {computed:.6f}, linear law {law:.6f} "
          f"(L = 6 a)")

# ---------- worked example: fcc iridium, rough typical inputs ----------------
T, a_nm, E_form, E_mig = 2000.0, 0.38, 1.9, 2.6
S_form, attempt_THz, sink_um = 2.0, 10.0, 1.0
E_bind, E_mig_drop = 0.2, 0.3
kT = constants.k * T / constants.e
c = np.exp(S_form - E_form / kT)
w = attempt_THz * 1e12 * np.exp(-E_mig / kT)
total_rate = 12 * w * c
encounter_rate = total_rate / G["fcc"]
jumps_between = 12 * w / encounter_rate
other_vacancies = 2 * tail_amplitude("fcc") / np.sqrt(jumps_between)
sink_loss = 3 * a_nm / (4 * np.pi * sink_um * 1000)
pair_fraction = 12 * c * np.exp(E_bind / kT)
pair_share = pair_fraction * (4 / 12) * np.exp(E_mig_drop / kT)
print("EXAMPLE: fcc Ir, rough inputs")
print(f"T = {T:.0f} K, kT = {kT:.4f} eV, a = {a_nm} nm")
print(f"formation {E_form} eV and {S_form} k, migration {E_mig} eV")
print(f"attempt frequency {attempt_THz:.0f} THz")
print(f"vacancy site fraction c = {c:.3e}")
print(f"exchange rate per neighbour w = {w:.3e} 1/s")
print(f"all tracer exchanges z w c = {total_rate:.3e} 1/s")
print(f"new encounters z w c/G(0) = {encounter_rate:.3e} 1/s")
print(f"mean time between encounters = {1e3/encounter_rate:.4f} ms")
print("NEGLECTED EFFECTS (estimates)")
print(f"vacancy jumps between encounters = {jumps_between:.3e}")
print(f"part of N after that many jumps (not a loss): about {other_vacancies:.4f}")
print(f"sinks at {sink_um} um: loss in N about {sink_loss:.1e}")
print(f"pair binding {E_bind} eV, pair migration lower by {E_mig_drop} eV")
print(f"paired vacancies per single vacancy = {pair_fraction:.4f}")
print(f"exchanges keeping a pair together, per single-vacancy exchange = {pair_share:.4f}")
print(f"tracer rate 1% higher: N rises by {0.01*(G['fcc']-1):.5f}")
print(f"vacancy jump rate/attempt frequency = {12*w/(attempt_THz*1e12):.1e}")
print(f"formation energy 0.1 eV lower: encounter rate x {np.exp(0.1/kT):.2f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
LATTICE GREEN FUNCTION (dimensionless)
sc: z = 6, G(0) = 1.516386, R = 0.340537
  visits in 40 jumps 1.4140, with tail 1.5177
bcc: z = 8, G(0) = 1.393204, R = 0.282230
  visits in 40 jumps 1.3144, with tail 1.3942
fcc: z = 12, G(0) = 1.344661, R = 0.256318
  visits in 40 jumps 1.2718, with tail 1.3451
SIMULATION: 250000 encounters, 300 vacancy jumps each
sc: mean 1.4783 +- 0.0017, late part 0.0381, sum 1.5164
  further exchange after 1st 0.3407, after 2nd 0.3399 (late part added)
bcc: mean 1.3638 +- 0.0014, late part 0.0293, sum 1.3932
  further exchange after 1st 0.2822, after 2nd 0.2816 (late part added)
fcc: mean 1.3186 +- 0.0013, late part 0.0269, sum 1.3455
  further exchange after 1st 0.2573, after 2nd 0.2553 (late part added)
  fcc <shift^2>/(N d^2) = 0.781 +- 0.001, but 1/G(0) = 0.744
FCC SPHERE WITH ABSORBING OUTSIDE (linear equations)
L = 6 a: N = 1.30612, loss 0.03854, 3a/(4 pi L) = 0.03979
L = 12 a: N = 1.32511, loss 0.01955, 3a/(4 pi L) = 0.01989
gamma = 0.5: N = 1.153062, linear law 1.153062 (L = 6 a)
gamma = 2.0: N = 1.612248, linear law 1.612248 (L = 6 a)
EXAMPLE: fcc Ir, rough inputs
T = 2000 K, kT = 0.1723 eV, a = 0.38 nm
formation 1.9 eV and 2.0 k, migration 2.6 eV
attempt frequency 10 THz
vacancy site fraction c = 1.204e-04
exchange rate per neighbour w = 2.807e+06 1/s
all tracer exchanges z w c = 4.058e+03 1/s
new encounters z w c/G(0) = 3.018e+03 1/s
mean time between encounters = 0.3314 ms
NEGLECTED EFFECTS (estimates)
vacancy jumps between encounters = 1.116e+04
part of N after that many jumps (not a loss): about 0.0044
sinks at 1.0 um: loss in N about 9.1e-05
pair binding 0.2 eV, pair migration lower by 0.3 eV
paired vacancies per single vacancy = 0.0046
exchanges keeping a pair together, per single-vacancy exchange = 0.0088
tracer rate 1% higher: N rises by 0.00345
vacancy jump rate/attempt frequency = 3.4e-06
formation energy 0.1 eV lower: encounter rate x 1.79
ALL CHECKS PASSED
```
